\section*{Van der Waals attraction of an atom to a surface: C3 and reference plane}

A neutral atom stands at height $Z$ above a solid that fills $z<0$. This problem derives the leading power law of their attraction from two response functions, and then the plane from which the distance should be measured.

Atomic units and Gaussian electrostatics are used. The atom is spherical with a non-degenerate ground state, and its density does not overlap that of the solid. The surface is flat, neutral and isotropic in its plane. Retardation is neglected, which requires $Z\ll c/\omega_1$, where $\omega_1$ is the lowest dipole excitation energy of the atom. Response functions are taken at imaginary frequency $iu$, meaning that perturbations grow as $e^{ut}$; they are then real and smooth.

\section*{(a) The energy in terms of two responses}

\textbf{Question.} Let $\mathbf F$ be the operator of the solid's electric field at the atom. Express the second-order energy through the polarizability $\alpha(iu)$ and the field response $G_{ij}(iu)$, the induced field $F_i$ per unit dipole $p_j$ placed at the atom.

\textbf{Solution.} The coupling is $V=-\mathbf p\cdot\mathbf F$. Its first-order energy vanishes, because the atom has no mean dipole and a flat neutral surface has no static field outside. In second order both systems must be excited, the atom by $\omega_n$ and the solid by $\Omega_k$. For a spherical atom the dipole matrix elements, summed over a degenerate level, give $\delta_{ij}|z_n|^2$. Hence
\begin{equation}
E=-\sum_{n,k}\frac{|z_n|^2\sum_i|F_i^{k}|^2}{\omega_n+\Omega_k}.
\end{equation}
Linear response theory gives
\begin{equation}
\alpha=\sum_n\frac{2\omega_n|z_n|^2}{\omega_n^2+u^2},\qquad
\mathrm{Tr}\,G=\sum_k\frac{2\Omega_k\sum_i|F_i^k|^2}{\Omega_k^2+u^2}.
\end{equation}
To join them, use partial fractions and $\int_0^\infty du/(a^2+u^2)=\pi/2a$:
\begin{align}
\int_0^\infty\!\frac{du}{(\omega^2+u^2)(\Omega^2+u^2)}
&=\frac{\pi}{2}\,\frac{1/\omega-1/\Omega}{\Omega^2-\omega^2}
=\frac{\pi}{2\omega\Omega(\omega+\Omega)}. \label{eq:int}
\end{align}
Multiplication by $4\omega\Omega$ gives $2\pi/(\omega+\Omega)$, so
\begin{equation}
E=-\frac1{2\pi}\int_0^\infty du\,\alpha(iu)\,\mathrm{Tr}\,G(iu). \label{eq:E}
\end{equation}

\section*{(b) The surface response}

\textbf{Question.} An external potential $e^{iqx}e^{qz}$ induces $-g(q,iu)\,e^{iqx}e^{-qz}$ outside the solid. Express $E$ through $g$.

\textbf{Solution.} Below a unit charge at $\mathbf r'=(\boldsymbol\rho',z')$ the potential is a sum of such waves,
\begin{equation}
\frac1{|\mathbf r-\mathbf r'|}=\int\frac{d^2q}{2\pi q}\,e^{i\mathbf q\cdot(\boldsymbol\rho-\boldsymbol\rho')}e^{q(z-z')},\qquad z<z'.
\end{equation}
Each wave is reflected with the factor $-g$, so the induced potential is
\begin{equation}
\phi_{\rm ind}=-\int\frac{d^2q}{2\pi q}\,g\,e^{i\mathbf q\cdot(\boldsymbol\rho-\boldsymbol\rho')}e^{-q(z+z')}.
\end{equation}
A dipole replaces the unit charge by $p_j\partial'_j$, and the field is $-\partial_i$ of the potential. Thus $G_{ij}=-\partial_i\partial_j'\phi_{\rm ind}$. The in-plane derivatives give $(iq_x)(-iq_x)=q_x^2$ and likewise $q_y^2$; the normal ones give $(-q)(-q)=q^2$. The trace contains $2q^2$, and with $d^2q\to2\pi q\,dq$
\begin{equation}
\mathrm{Tr}\,G=2\int_0^\infty dq\,q^2e^{-2qZ}g(q,iu).
\end{equation}
Therefore
\begin{equation}
E=-\frac1\pi\int_0^\infty du\,\alpha(iu)\int_0^\infty dq\,q^2e^{-2qZ}g(q,iu). \label{eq:Eg}
\end{equation}
The exponential restricts $q$ to about $1/Z$: a distant atom senses the long-wavelength response.

\section*{(c) The coefficient $C_3$ and two limits}

\textbf{Question.} Find the leading term at large $Z$ for a solid of dielectric function $\epsilon(iu)$. Examine a perfect metal and a dilute solid.

\textbf{Solution.} As $q\to0$ the width of the surface layer is negligible. The potential is $e^{qz}-ge^{-qz}$ outside and $te^{qz}$ inside. Continuity of the potential and of the normal displacement requires
\begin{equation}
1-g=t,\qquad 1+g=\epsilon t
\quad\Rightarrow\quad g_0=\frac{\epsilon-1}{\epsilon+1}.
\end{equation}
Since $\int_0^\infty q^2e^{-2qZ}dq=2/(2Z)^3=1/(4Z^3)$, Eq.~\eqref{eq:Eg} gives $E\simeq-C_3/Z^3$ with
\begin{equation}
C_3=\frac1{4\pi}\int_0^\infty du\,\alpha(iu)\,\frac{\epsilon(iu)-1}{\epsilon(iu)+1}. \label{eq:C3}
\end{equation}

\emph{Perfect metal.} With $g_0=1$ at every frequency, each level contributes $\int2\omega_n|z_n|^2du/(\omega_n^2+u^2)=\pi|z_n|^2$. Then $C_3=\frac14\sum_n|z_n|^2=\frac14\langle z^2\rangle$ for a one-electron atom. For hydrogen $\langle z^2\rangle=1$, so $C_3=1/4$.

Image charges give the same. With the electron at $(\rho,z)$ relative to the nucleus, the two self-image energies and the cross term are
\begin{align}
W&=-\frac1{4Z}-\frac1{4(Z+z)}+\frac1{\sqrt{\rho^2+(2Z+z)^2}}\nonumber\\
&=-\frac1{4Z}-\Big(\frac1{4Z}-\frac z{4Z^2}+\frac{z^2}{4Z^3}\Big)\nonumber\\
&\quad+\Big(\frac1{2Z}-\frac z{4Z^2}+\frac{z^2}{8Z^3}-\frac{\rho^2}{16Z^3}\Big)+\dots
\end{align}
The first two orders cancel, leaving $-(\rho^2+2z^2)/(16Z^3)$. With $\langle\rho^2\rangle=2$ the mean is $-1/(4Z^3)$.

\emph{Dilute solid.} Let it contain $n$ particles of polarizability $\alpha_B$ per volume. Then $\epsilon-1=4\pi n\alpha_B\ll1$, $g_0\simeq2\pi n\alpha_B$ and $C_3\simeq\frac n2\int\alpha\alpha_B\,du$. For one such particle at distance $R$, the dipole tensor $T=\mathrm{diag}(-1,-1,2)/R^3$ acts on the way there and back, so $\mathrm{Tr}\,G=\alpha_B\mathrm{Tr}\,T^2=6\alpha_B/R^6$. Equation~\eqref{eq:E} gives the pair energy $-C_6/R^6$ with $C_6=\frac3\pi\int\alpha\alpha_B\,du$. Summing over the half-space,
\begin{equation}
n\int_Z^\infty\!dh\int_0^\infty\!\frac{2\pi\rho\,d\rho\,C_6}{(\rho^2+h^2)^3}
=n\int_Z^\infty\!\frac{\pi C_6}{2h^4}\,dh=\frac{\pi nC_6}{6Z^3},
\end{equation}
and $\pi nC_6/6=\frac n2\int\alpha\alpha_B\,du$, as found from Eq.~\eqref{eq:C3}. In a dense solid the particles polarize one another, which a pair sum omits; Eq.~\eqref{eq:C3} includes this through the full $\epsilon$, in numerator and denominator alike.

\section*{(d) What a surface layer does to the fields}

\textbf{Question.} A real surface has a layer of finite width. Define, at $q\to0$,
\begin{equation}
d_\perp=\frac{\int z\,E_z'\,dz}{\int E_z'\,dz},\qquad
d_\parallel=\frac{\int z\,D_x'\,dz}{\int D_x'\,dz},
\end{equation}
where the prime is $d/dz$. Find the jumps at $z=0$ of the bulk fields extrapolated from both sides, to first order in the layer width.

\textbf{Solution.} Because $E_z'=4\pi\rho_{\rm ind}$, the length $d_\perp(iu)$ is the centroid of the induced charge. Time-dependent density functional theory supplies that charge: the induced density obeys $\delta n=\chi_0[v_{\rm ext}+(v_C+f_{xc})\delta n]$, with $\chi_0$ the Kohn--Sham response, $v_C$ the Coulomb interaction and $f_{xc}$ the exchange-correlation kernel.

Let the layer lie within $|z|<L$, with $qL\ll1$. Extrapolation to $z=0$ gives $\phi_{\rm out}=\phi(L)+LE_{\rm out}$ and $\phi_{\rm in}=\phi(-L)-LE_{\rm in}$, where $E$ without index is the normal field. Therefore
\begin{equation}
\phi_{\rm out}-\phi_{\rm in}=-\int_{-L}^{L}E\,dz+L(E_{\rm out}+E_{\rm in}).
\end{equation}
Integration by parts gives $\int E\,dz=L(E_{\rm out}+E_{\rm in})-d_\perp(E_{\rm out}-E_{\rm in})$, so
\begin{equation}
\phi_{\rm out}-\phi_{\rm in}=d_\perp(E_{\rm out}-E_{\rm in}). \label{eq:j1}
\end{equation}
The displacement obeys $D_z'=-iqD_x$. The same steps, with $D_z$ in place of $\phi$ and $iqD_x$ in place of $E$, give $D_{\rm out}-D_{\rm in}=iqd_\parallel(D_{x,\rm out}-D_{x,\rm in})$. To leading order $E_x=-iq\phi$ is common to both sides, and $D_x$ equals $E_x$ outside and $\epsilon E_x$ inside. Hence
\begin{equation}
D_{\rm out}-D_{\rm in}=q^2d_\parallel(1-\epsilon)\phi. \label{eq:j2}
\end{equation}

For jellium, a uniform field along the surface moves the electron gas rigidly, and the internal forces do not change. The displacement $x$ obeys $u^2x=-E_x$, the polarization is $-n(z)x=n(z)E_x/u^2$, and $D_x=[1+4\pi n(z)/u^2]E_x$. So $d_\parallel$ is the centroid of $dn/dz$. By neutrality this is the edge of the positive background. With $z=0$ there, $d_\parallel=0$.

\section*{(e) The reference plane}

\textbf{Question.} Find $g$ to first order in $q$, and the length $Z_0$ for which $-C_3/(Z-Z_0)^3$ reproduces the energy through order $Z^{-4}$.

\textbf{Solution.} At $z=0$ the extrapolated quantities are $\phi_{\rm out}=1-g$, $\phi_{\rm in}=t$, $E_{\rm out}=D_{\rm out}=-q(1+g)$, $E_{\rm in}=-qt$ and $D_{\rm in}=-\epsilon qt$. Equation~\eqref{eq:j2}, with $\phi\simeq t$ and division by $-q$, becomes
\begin{equation}
1+g=t\,[\epsilon+qd_\parallel(\epsilon-1)].
\end{equation}
In Eq.~\eqref{eq:j1} the right side is already of first order, so $1+g\simeq\epsilon t$ may be used there:
\begin{equation}
1-g=t-qd_\perp(1+g-t)=t\,[1-qd_\perp(\epsilon-1)].
\end{equation}
Dividing the difference of these two equations by their sum removes $t$:
\begin{align}
g&=\frac{(\epsilon-1)[1+q(d_\perp+d_\parallel)]}{\epsilon+1+q(\epsilon-1)(d_\parallel-d_\perp)}\nonumber\\
&=g_0[1+q(d_\perp+d_\parallel)-qg_0(d_\parallel-d_\perp)]+O(q^2)\nonumber\\
&=g_0[1+q(1+g_0)d_\perp+q(1-g_0)d_\parallel]+O(q^2).
\end{align}
With $1+g_0=2\epsilon/(\epsilon+1)$ and $1-g_0=2/(\epsilon+1)$,
\begin{equation}
g=g_0\left[1+2q\,\frac{\epsilon d_\perp+d_\parallel}{\epsilon+1}\right]+O(q^2). \label{eq:g}
\end{equation}
A rigid shift of the solid by $a$ multiplies the reflected wave by $e^{2qa}$. Equation~\eqref{eq:g} agrees, since then both $d$ parameters grow by $a$.

Next, $\int_0^\infty q^3e^{-2qZ}dq=6/(2Z)^4=3/(8Z^4)$, and Eq.~\eqref{eq:Eg} yields
\begin{equation}
E=-\frac{C_3}{Z^3}-\frac{3}{4\pi Z^4}\int_0^\infty du\,\alpha g_0\frac{\epsilon d_\perp+d_\parallel}{\epsilon+1}+O(Z^{-5}).
\end{equation}
The expansion $-C_3/(Z-Z_0)^3=-C_3/Z^3-3C_3Z_0/Z^4+\dots$ identifies
\begin{equation}
Z_0=\frac1{4\pi C_3}\int_0^\infty du\,\alpha(iu)\,g_0(iu)\,\frac{\epsilon d_\perp+d_\parallel}{\epsilon+1}. \label{eq:Z0}
\end{equation}
No other term of order $Z^{-4}$ arises. A mixed dipole--quadrupole response would give one, but it vanishes for a spherical atom; the quadrupole polarizability and the $q^2$ part of $g$ enter at $Z^{-5}$.

For jellium the integrand is $\alpha g_0\,d_\perp\epsilon/(\epsilon+1)$. A static charge outside a metal has $\epsilon\to\infty$, and Eq.~\eqref{eq:g} then places its image plane at $d_\perp(0)$. The van der Waals plane is instead an average over the frequencies at which atom and solid both respond, with the additional factor $\epsilon/(\epsilon+1)$.

\section*{(f) A metal with a hard edge}

\textbf{Question.} Treat jellium in linearized time-dependent Thomas--Fermi theory, with uniform density $n$ up to a wall at $z=0$ that no current crosses. Find $\epsilon$, $d_\perp$, $C_3$ and the full $g(q,iu)$.

\textbf{Solution.} The local chemical potential is $\mu=k_F^2/2$ with $k_F\propto n^{1/3}$, so $d\mu/dn=k_F^2/(3n)$. Electrons feel the force $-\mathbf E-(d\mu/dn)\nabla\delta n$. The electric current $\mathbf J$ and charge $\rho=-\delta n$ obey
\begin{equation}
u\mathbf J=\frac{\omega_p^2}{4\pi}\mathbf E-\beta^2\nabla\rho,\quad
\omega_p^2=4\pi n,\quad \beta^2=\frac{k_F^2}3.
\end{equation}
For a uniform field the polarization is $\mathbf J/u$, hence $\epsilon=1+\omega_p^2/u^2$ and $g_0=\omega_s^2/(\omega_s^2+u^2)$ with $\omega_s=\omega_p/\sqrt2$. Equation~\eqref{eq:int} turns Eq.~\eqref{eq:C3} into
\begin{equation}
C_3=\frac14\sum_n|z_n|^2\frac{\omega_s}{\omega_n+\omega_s}. \label{eq:sum}
\end{equation}
This falls below the perfect-metal value because the metal cannot follow fast atomic fluctuations.

Continuity, $u\rho=-\nabla\cdot\mathbf J$, and $\nabla\cdot\mathbf E=4\pi\rho$ give $\beta^2\nabla^2\rho=(\omega_p^2+u^2)\rho$. At $q=0$ the charge is $\rho\propto e^{\kappa_0z}$ with $\kappa_0=\sqrt{\omega_p^2+u^2}/\beta$, whose centroid is
\begin{equation}
d_\perp(iu)=-\frac1{\kappa_0}=-\frac{\beta}{\sqrt{\omega_p^2+u^2}}.
\end{equation}

At finite $q$ the charge varies as $e^{\kappa z}$ with $\kappa^2=q^2+\kappa_0^2$, and the inner potential is $te^{qz}-be^{\kappa z}$. Poisson's equation gives $4\pi\rho=b\kappa_0^2e^{\kappa z}$. Zero normal current at the wall means
\begin{equation}
-\omega_p^2(qt-\kappa b)-\kappa b(\omega_p^2+u^2)=0
\ \Rightarrow\ b=-(\epsilon-1)\frac q\kappa\,t.
\end{equation}
Continuity of $\phi$ and $\phi'$ then gives $1-g=t-b=t[1+(\epsilon-1)q/\kappa]$ and $1+g=t-\kappa b/q=\epsilon t$, so
\begin{equation}
g=\frac{(\epsilon-1)(1-q/\kappa)}{\epsilon+1+(\epsilon-1)q/\kappa}. \label{eq:gTF}
\end{equation}

\section*{(g) Numbers for hydrogen outside this metal}

\textbf{Question.} For $r_s=3$~bohr, evaluate $C_3$ and $Z_0$ and judge the formula at finite distance.

\textbf{Solution.} Here $\omega_p^2=3/r_s^3=1/9$, so $\omega_p=0.3333$ and $\omega_s=0.2357$~hartree; also $k_F=0.6397$~bohr$^{-1}$ and $\beta=0.3693$. The hydrogen spectrum comes from diagonalizing the $p$-wave Hamiltonian in 15 Laguerre functions with decay $e^{-r}$. It gives $\alpha(0)=4.500$~bohr$^3$ and $\omega_1=0.375$~hartree, so $c/\omega_1=365$~bohr. Integrals over $u$ and $q$ are done by Gauss--Legendre quadrature. The integrand of Eq.~\eqref{eq:Z0} is built from

\begin{center}
\begin{tabular}{ccccc}
$u$ (hartree) & $\alpha$ (bohr$^3$) & $\epsilon$ & $g_0$ & $d_\perp$ (bohr)\\
0.1 & 4.250 & 12.11 & 0.847 & $-1.061$\\
0.3 & 2.978 & 2.235 & 0.382 & $-0.824$\\
1.0 & 0.742 & 1.111 & 0.053 & $-0.350$
\end{tabular}
\end{center}

At $u=0.3$, for example, the averaged length is $-0.824\times2.235/3.235=-0.569$~bohr. The integrals give
\begin{align}
C_3&=0.0853\ \text{hartree bohr}^3=0.344\ \text{eV\,\AA}^3,\nonumber\\
Z_0&=-0.823\ \text{bohr}=-0.435\ \text{\AA}.
\end{align}
Since every $\omega_n\ge\omega_1$, Eq.~\eqref{eq:sum} bounds $C_3$ from above by $\frac14\times0.2357/0.6107=0.0965$, consistent with the result. The static centroid is $d_\perp(0)=-1.108$~bohr, so the static image plane would be a poor substitute for $Z_0$.

Inserting Eq.~\eqref{eq:gTF} in Eq.~\eqref{eq:Eg} gives the dipole energy of this model without expansion in $q$. At $Z=10$~bohr it is $-6.733\times10^{-5}$~hartree. The bare law gives $-0.08526/10^3=-8.526\times10^{-5}$, and the shifted law $-0.08526/10.823^3=-6.725\times10^{-5}$~hartree. Relative to the full dipole energy the errors are:

\begin{center}
\begin{tabular}{ccc}
$Z$ (bohr) & $-C_3/Z^3$ & $-C_3/(Z-Z_0)^3$\\
10 & $26.6\,\%$ & $-0.11\,\%$\\
20 & $12.9\,\%$ & $-0.006\,\%$\\
40 & $6.3\,\%$ & $0.002\,\%$
\end{tabular}
\end{center}

The bare error halves when $Z$ doubles, as the leading correction $-3Z_0/Z$ requires: at 40~bohr it is $3\times0.823/40=6.2\,\%$. The small remainder in the last column belongs to this model. The derivation promises a relative error of order $Z^{-2}$, not a small coefficient, and the quadrupole response of the atom, left out here, contributes at that order.

The negative $Z_0$ follows from the wall, which keeps all induced charge inside the edge. The model omits exchange and correlation, gradient terms and electron spill-out. The numbers describe the long-range attraction in this model, not the chemical bond that hydrogen can form at short distance.

\section*{(h) A dielectric with a soft edge}

\textbf{Question.} Let a local dielectric have the profile $\epsilon(z)=1+(\epsilon-1)/(1+e^{z/w})$. Find both $d$ parameters and the sign of $Z_0$. What happens if the solid is a metal?

\textbf{Solution.} At $q\to0$ the field $E_x$ is uniform and $D_x\propto\epsilon(z)$, whose derivative is symmetric about $z=0$; thus $d_\parallel=0$. The normal field is $E_z\propto1/\epsilon(z)$, and
\begin{equation}
\frac1{\epsilon(z)}=\frac{1+e^{z/w}}{\epsilon+e^{z/w}}
=\frac1\epsilon+\Big(1-\frac1\epsilon\Big)\frac1{1+\epsilon e^{-z/w}}.
\end{equation}
The last fraction is a step of the same shape centred where $e^{z/w}=\epsilon$, so
\begin{equation}
d_\perp=w\ln\epsilon>0 .
\end{equation}
Every factor in Eq.~\eqref{eq:Z0} is now positive, and $Z_0$ lies outside the edge.

Take $w=0.5$~bohr and $\epsilon(iu)=1+0.6^2/(0.4^2+u^2)$, with energies in hartree. Then $\epsilon(0)=3.25$ and $d_\perp(0)=0.5\ln3.25=0.589$~bohr. For hydrogen the integrals give $C_3=0.0737$~hartree~bohr$^3$ and $Z_0=0.327$~bohr, again smaller in size than the static centroid.

For a metal $\epsilon=1+\omega_p^2/u^2$, and $d_\perp=w\ln\epsilon$ diverges as $u\to0$. The integral for $Z_0$ still converges, since the singularity is logarithmic. But the expansion~\eqref{eq:g} needs $q|d_\perp|\ll1$ and fails at the lowest frequencies for any fixed $q$. The divergence comes from the local model: it lets a static field push charge into the dilute tail without limit. The model of (f) has no tail, and its $d_\perp(0)$ is finite. With $q\sim1/Z$, the failure sets in where $w\ln(\omega_p^2/u^2)\gtrsim Z$, that is for $u\lesssim\omega_pe^{-Z/2w}$, an exponentially narrow range, and the next term, of order $q^2d_\perp^2\propto\ln^2\epsilon$, is also integrable over $u$. So $Z_0$ keeps its meaning in this model, while a static image plane does not exist.
